Dear colleague,

The gate above your GaAs layer sets a temperature below which Efros–Shklovskii hopping gives way to Mott hopping, and resistances taken on both sides of that temperature determine the localisation length. Here is the inversion, with its errors, for five readings made up for the exercise and rounded to two figures.

The gate lies at $D$ = 100 nm above the electrons. The readings are ohmic resistances, each with an independent relative standard error $\sigma$ = 2 %.

| Reading $i$ | $T_i$ (K) | $R_i$ (kΩ) |
|---|---|---|
| 1 | 0.15 | 1.9 × 10⁷ |
| 2 | 0.3 | 9.5 × 10⁵ |
| 3 | 0.6 | 8.8 × 10⁴ |
| 4 | 2 | 4100 |
| 5 | 5 | 680 |

**The model**

I treat the gate as a conducting plane and the heterostructure as a uniform dielectric with $\kappa$ = 12.87. This is the compiled static value for GaAs at 300 K (Rakita 2019), which I assume to hold at these temperatures. Put $A=e^2/(4\pi\varepsilon_0\kappa)$. An electron and its image, $2D$ away, give a second electron at distance $r$ in the layer the energy

$$V(r)=\frac{A}{r}-\frac{A}{\sqrt{r^2+4D^2}}=\frac{A}{2D}\,u(x),\qquad u=\frac1x-\frac1{\sqrt{1+x^2}},\qquad x=\frac{r}{2D}.$$

For $r\gg2D$ this falls as $2AD^2/r^3$: the image cuts off the Coulomb tail.

In the ground state, moving an electron from an occupied site of energy $\epsilon$ to an empty site of energy $\epsilon'$ costs $\epsilon'-\epsilon-V(r)\ge0$. An occupied and an empty site within a window of width $E$, centred on the Fermi level, are therefore separated by at least the $r$ at which $V(r)=E$. I turn this into three premises for the number $N(E)$ of sites per area in the window:

- It obeys $\pi r^2N\le1$ at that $r$.
- The density of states $dN/dE$ does not decrease as the window widens.
- $N$ is as large as these two conditions allow.

The second premise makes $N/E$ non-decreasing. The first bounds it by $1/(\pi r^2V)=1/(2\pi ADh)$, where $h=x^2u$. The derivative $h'$ has the sign of $1-x^2-x^4$, so $h$ peaks, and the bound is tightest, at

$$x_*=\sqrt q,\qquad h_*=q^{5/2},\qquad q=\frac{\sqrt5-1}{2}.$$

In narrower windows, which correspond to $x>x_*$, $N/E$ cannot exceed its bound at $x_*$. The density of states there is the constant $g_0=1/(2\pi h_*AD)$: the gate fills the bottom of the Coulomb gap. In wider windows $N=1/(\pi r^2)$, whose slope $1/(\pi ADx^3|u'|)$ starts at $g_0$ and rises with $E$. The window in which a circle of radius $r$ holds one site is then

$$E(r)=\frac{A}{2D}\,w(x),\qquad w=\begin{cases}u(x),&x\le x_*,\\ h_*/x^2,&x\ge x_*.\end{cases}$$

My last premise is that the optimal hop sets the resistance:

$$R=R_0e^{\xi},\qquad \xi=\min_r\,(P+Q),\qquad P=\frac{2r}{a},\qquad Q=\frac{C\,E(r)}{k_BT}.$$

The unknowns, all taken independent of temperature, are the localisation length $a$, the prefactor $R_0$, and a pure number $C$ that converts the window into an activation energy. The values inferred below belong to this model. From here on $P$ and $Q$ are taken at the minimum.

**The crossover**

Without a gate $E=A/r$, and the minimum gives

$$r=\frac a4\left(\frac{T_{ES}}{T}\right)^{1/2},\qquad \xi=\left(\frac{T_{ES}}{T}\right)^{1/2},\qquad k_BT_{ES}=\frac{8CA}{a}.$$

Setting this hop length equal to $2D$ defines the scale

$$T_\times=T_{ES}\left(\frac{a}{8D}\right)^2=\frac{CAa}{8k_BD^2}.$$

With $\Lambda=4D/a$ and $t=T/T_\times$, the gated exponent becomes $\xi=\Lambda\min_x(x+w/t)$. The function $w$ is convex with a continuous slope, so the minimum is the single solution of $t=-w'(x)$, and the hop lengthens on cooling. It reaches $x_*$ at $t=2h_*/x_*^3=2q$, that is, at

$$T_*=(\sqrt5-1)\,T_{ES}\left(\frac{a}{8D}\right)^2.$$

Below $T_*$ we have $x=(2h_*/t)^{1/3}$ and $P=2Q$, which gives Mott's law:

$$\xi=\left(\frac{T_M}{T}\right)^{1/3},\qquad k_BT_M=\frac{54\,h_*CAD}{a^2}.$$

Readings below $T_*$ thus contain $a$ and $C$ in the single combination $C/a^2$. To separate them you need a reading above $T_*$.

**The inversion**

Write $y_i=\ln(R_i/1\,\mathrm{k\Omega})$, and likewise $y_0$ for $R_0$. I use readings 1, 3 and 5 and keep the other two as checks. Suppose that readings 1 and 3 lie below $T_*$. Then

$$\xi_3=\frac{y_1-y_3}{(T_3/T_1)^{1/3}-1},\qquad T_M=T_3\,\xi_3^3,\qquad y_0=y_3-\xi_3,$$

so $T_M$ = 460 K and $R_0$ = 9.35 kΩ.

Reading 5 has $\xi_5=y_5-y_0$ = 4.29, where Mott's law would give 4.51. Above $T_*$ the ratio of the exponent to its Mott extrapolation depends on the parameters through $x$ alone:

$$G=\frac{\xi}{(T_M/T)^{1/3}}=\frac23\left(x+\frac ut\right)\left(\frac{t}{2h_*}\right)^{1/3},\qquad t=-u'=\frac1{x^2}-\frac{x}{(1+x^2)^{3/2}}.$$

Since $P+Q$ is stationary in $r$, we have $\partial\xi/\partial\ln T=-Q$, and hence

$$\frac{d\ln G}{d\ln T}=-\frac{W}{3\xi},\qquad W=2Q-P.$$

Below $T_*$, $W$ vanishes; above it, $W=\Lambda h'/(xt)$ is positive. So $G$ falls monotonically from 1 on warming, and the observed $G$ = 0.950 has a single root, $x_5$ = 0.396, with $t_5$ = 6.05. From it,

$$T_\times=\frac{T_5}{t_5},\qquad \Lambda=\frac{\xi_5}{x_5+u(x_5)/t_5},\qquad a=\frac{4D}{\Lambda},\qquad C=\frac{2k_BD\Lambda T_\times}{A},\qquad T_{ES}=4\Lambda^2T_\times.$$

The results are $T_\times$ = 0.827 K, $\Lambda$ = 6.50, **$a$ = 61.6 nm**, $C$ = 0.828 and $T_{ES}$ = 140 K. Mott's law sets in at **$T_*$ = 1.02 K**, above $T_3$ as supposed. For readings 2 and 4 the model predicts 9.49 × 10⁵ kΩ and 4050 kΩ, both within $\sigma$ of the table.

At the warmest reading the local exponent $-d\ln\xi/d\ln T=Q/\xi$ is 0.40, still short of 1/2. If you passed the gate-free law through readings 4 and 5, you would obtain $T_{ES}$ = 48 K, less than half the value above.

**How the errors carry through**

Stationarity also removes the shift of the optimal hop from the first-order variation. At fixed $D$ and $\kappa$,

$$\delta y_i=\delta y_0-P_i\,\delta\ln a+Q_i\,\delta\ln C=\delta y_0+Q_i\,\delta\ln T_M+W_i\,\delta\ln a,$$

where I used $\delta\ln T_M=\delta\ln C-2\,\delta\ln a$. Because $W_1=W_3=0$, the two cold readings give

$$\delta\ln T_M=\frac{\delta y_1-\delta y_3}{Q_1-Q_3},\qquad \delta y_0=\frac{Q_1\,\delta y_3-Q_3\,\delta y_1}{Q_1-Q_3}.$$

Subtracting the equation for reading 3 from that for reading 5 then gives

$$\delta\ln a=\frac{\lambda\,\delta y_1-(1+\lambda)\,\delta y_3+\delta y_5}{W_5},\qquad \lambda=\frac{Q_3-Q_5}{Q_1-Q_3}.$$

Here $Q_1$ = 4.84, $Q_3$ = 3.05, $Q_5$ = 1.71, $W_5$ = 0.849 and $\lambda$ = 0.747. The remaining quantities follow from $T_{ES}\propto T_Ma$, $C\propto T_Ma^2$ and $T_\times\propto T_Ma^3$. The table lists the coefficient of each $\delta y_i$ in the variation of each logarithm. The relative standard error is $\sigma$ times the root of the sum of their squares.

| Quantity | $\delta y_1$ | $\delta y_3$ | $\delta y_5$ | Error (%) |
|---|---|---|---|---|
| $T_M$ | 0.56 | -0.56 | 0 | 1.6 |
| $R_0$ | -1.70 | 2.70 | 0 | 6.4 |
| $a$ | 0.88 | -2.06 | 1.18 | 5.1 |
| $T_{ES}$ | 1.44 | -2.62 | 1.18 | 6.4 |
| $C$ | 2.32 | -4.67 | 2.36 | 11 |
| $T_\times$, $T_*$ | 3.20 | -6.73 | 3.54 | 17 |

The crossover temperature is the least well determined of these. Even so, $\ln(T_*/T_3)$ is 3.2 times its standard error, so the solution is consistent with the supposition about the cold readings under which it was found. Its independent check is the agreement with readings 2 and 4. The error of $a$ diverges as $T_5$ approaches $T_*$, because $W_5$ tends to zero.

Independent relative thermometer errors $\sigma_T$ replace $\sigma^2$ by $\sigma^2+Q_i^2\sigma_T^2$ for each reading. With $\sigma_T$ = 1 %, the error of $a$ grows to 9.3 %. A common scale error in temperature multiplies $T_\times$ and $C$ by that factor and leaves $a$ unchanged.

The readings fix $\Lambda$ and $T_\times$ without any use of $D$ or $\kappa$. An error in the gate distance therefore enters as $a\propto D$ and $C\propto D$, while the assumed dielectric constant affects $C$ and drops out of $a$, $T_{ES}$ and $T_*$.

I made the readings from the assumed values $a$ = 62 nm, $C$ = 0.84 and $R_0$ = 9.3 kΩ, and the inversion recovers each within its standard error.